# Why effective pair wells in simple liquids are shallower than isolated pairs: a numerical check

```python
# Result under test: averaging the Axilrod-Teller-Muto (ATM) energy over a third
# atom gives a repulsive pair term W(r), so the effective pair well is shallower.
# Uniform surroundings outside a core s0:
#   W = pi*rho*C9*(1/(2 r^2 s0^4) - 1/(12 s0^6))  for s0 <= r <= 2 s0
#   W = 8*pi*rho*C9/(3 r^6)                        for r >= 2 s0
# W/3 as a pair term reproduces the mean ATM energy over the fluid of u alone,
# which is the first-order free energy, but not the full change in internal energy.
# Low-density structure is reproduced to first order by u + W.
# Units: D (depth of the true pair well) and rm (its position).
# rho: number density, kT: temperature, alpha: polarizability,
# C6, C9: pair and triple dispersion coefficients.
import numpy as np
from scipy.optimize import brentq, minimize_scalar

rho, kT, alpha, C6 = 1.1, 0.7, 0.03, 1.2
C9 = 0.75 * alpha * C6
nodes, weights = np.polynomial.legendre.leggauss(40)


def pair_energy(r2):
    inv2 = 1.0 / r2
    inv6 = inv2 * inv2 * inv2
    return inv6 * (1.4 * inv6 - 1.2 * inv2 - 1.2)


def lennard_jones(r2):
    inv6 = 1.0 / r2**3
    return inv6 * (inv6 - 2.0)


def atm_squared(a, b, c):
    """ATM energy for C9 = 1 from the three squared side lengths."""
    prod = a * b * c
    cosines = (a + b - c) * (a + c - b) * (b + c - a) / (8.0 * prod)
    return (1.0 + 3.0 * cosines) / (prod * np.sqrt(prod))


def dipole_matrix(points):
    n = len(points)
    matrix = np.zeros((3 * n, 3 * n))
    for i in range(n):
        for j in range(n):
            if i != j:
                v = points[i] - points[j]
                d = np.linalg.norm(v)
                block = (3.0 * np.outer(v, v) / d**2 - np.eye(3)) / d**3
                matrix[3*i:3*i+3, 3*j:3*j+3] = block
    return matrix


# --- Dispersion coefficients from exact coupled oscillators (alpha = omega = 1)
def zero_point(points):
    matrix = np.eye(3 * len(points)) - dipole_matrix(points)
    return 0.5 * np.sqrt(np.linalg.eigvalsh(matrix)).sum()


tri = np.array([[0., 0., 0.], [10., 0., 0.], [4., 11., 0.]])
pairs = [(0, 1), (0, 2), (1, 2)]
side2 = [np.sum((tri[i] - tri[j])**2) for i, j in pairs]
pair_zero = [zero_point(tri[[i, j]]) for i, j in pairs]
drude_c6 = -(pair_zero[0] - 3.0) * side2[0]**3
drude_c9 = (zero_point(tri) - sum(pair_zero) + 4.5) / atm_squared(*side2)
assert abs(drude_c6 / 0.75 - 1) < 0.01
# Fourth-order coupling is of relative size alpha/r^3 times a few.
assert abs(drude_c9 / (0.75 * drude_c6) - 1) < 0.02


# --- Average over a third atom by quadrature, and the closed form
def third_atom_integral(r, core, cut=np.inf):
    """Integral of the ATM energy (C9 = 1) over core < r13, r23 < cut."""
    inner_edges = [e for e in (core + r, r - core, cut - r) if core < e < cut]
    edges = sorted([1.0 / cut, 1.0 / core] + [1.0 / e for e in inner_edges])
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        p = 0.5 * (high + low) + 0.5 * (high - low) * nodes
        t = 1.0 / p
        q_low = 1.0 / np.minimum(cut, r + t)
        q_high = 1.0 / np.maximum(core, np.abs(r - t))
        half = 0.5 * np.maximum(q_high - q_low, 0.0)
        q = (q_low + half)[:, None] + half[:, None] * nodes
        s, t2d = 1.0 / q, t[:, None]
        value = atm_squared(r * r, s * s, t2d**2) * (s * t2d)**3
        total += 0.5 * (high - low) * np.sum(
            weights * half * (value @ weights))
    return 2.0 * np.pi * total / r


def uniform_closed(r, core):
    if r <= 2.0 * core:
        return np.pi * (1 / (2 * r**2 * core**4) - 1 / (12 * core**6))
    return 8.0 * np.pi / (3.0 * r**6)


core = brentq(lambda x: pair_energy(x * x), 0.8, 1.0)
for distance in (1.0, 1.4, 1.7, 2.4, 4.0):
    numeric = third_atom_integral(distance, core)
    assert abs(numeric / uniform_closed(distance, core) - 1) < 1e-6


def radial_integral(function, low, high):
    """Integral of 4 pi r^2 f(r), with 1/r as the variable."""
    a, b = 1.0 / high, 1.0 / low
    p = 0.5 * (a + b) + 0.5 * (b - a) * nodes[10:30] * 0
    x, w = np.polynomial.legendre.leggauss(8)
    p = 0.5 * (a + b) + 0.5 * (b - a) * x
    values = np.array([function(1.0 / y) for y in p])
    return 0.5 * (b - a) * np.sum(w * 4 * np.pi * values / p**4)


def full_average(r):
    return third_atom_integral(r, core)


# The outer range stops at 12 cores; the r^-6 remainder is added analytically.
far = 12.0 * core
uniform_numeric = (radial_integral(full_average, core, 2 * core)
                   + radial_integral(full_average, 2 * core, 4 * core)
                   + radial_integral(full_average, 4 * core, far)
                   + 32 * np.pi**2 / (9 * far**3)) / 6
uniform_energy_factor = 5 * np.pi**2 / (18 * core**3)
assert abs(uniform_numeric / uniform_energy_factor - 1) < 1e-4

# --- Counting factors: three particles on a long ring, complete enumeration
M = 1000
site = np.arange(M)
ring = np.minimum(site, M - site)
gap23 = (site[:, None] - site[None, :]) % M
boltz = np.exp(0.5 * np.exp(-ring / 3.0))
boltz[0] = 0.0
triple = 0.05 * np.exp(-(ring[:, None] + ring[None, :] + ring[gap23]) / 4.0)
third = boltz[None, :] * boltz[gap23]
weight = boltz[:, None] * third
ring_W = (third * triple).sum(axis=1) / M
bare = weight.sum(axis=1)


def structure_shift(distribution):
    change = np.log(distribution[1:] / bare[1:])
    return change[:5] - change[M // 2 - 1]


def with_pair_term(extra):
    factor = np.exp(-extra)
    return (weight * factor[:, None] * factor[None, :]
            * factor[gap23]).sum(axis=1)


true_shift = structure_shift((weight * np.exp(-triple)).sum(axis=1))
ratio_full = np.mean(structure_shift(with_pair_term(ring_W)) / true_shift)
ratio_third = np.mean(structure_shift(with_pair_term(ring_W / 3)) / true_shift)
pair_sum = ring_W[:, None] + ring_W[None, :] + ring_W[gap23]
energy_ratio = (weight * pair_sum / 3).sum() / (weight * triple).sum()
# Deviations are of order (interaction range)/(ring length) and of order triple.
assert abs(ratio_full - 1) < 0.03
assert abs(ratio_third - 1 / 3) < 0.02
assert abs(energy_ratio - 1) < 0.03


# --- Sum over all third atoms in a configuration
def third_atom_sum(gap, r2, cut2):
    """Matrix w[i,j] = sum over k of the ATM energy (C9 = 1), sides below cut."""
    n = len(r2)
    w = np.zeros((n, n))
    for i in range(n):
        near = np.flatnonzero(r2[i] < cut2)
        v, a = gap[i, near], r2[i, near]
        c = a[:, None] + a[None, :] - 2.0 * (v @ v.T)
        np.fill_diagonal(c, 1e9)
        c = np.where(c < cut2, c, 1e9)
        value = atm_squared(a[:, None], a[None, :], c)
        w[i, near] = np.where(c < cut2, value, 0.0).sum(axis=1)
    return w


rng = np.random.default_rng(7)
N, copies = 108, 12
box = (N / rho)**(1 / 3)
cut, cut2 = box / 2, box**2 / 4
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.array([[i, j, k] for i in range(3) for j in range(3)
                  for k in range(3)])
lattice = (cells[:, None, :] + basis[None, :, :]).reshape(N, 3) * box / 3
cluster = lattice[:12] + rng.uniform(-0.05, 0.05, (12, 3))
cluster_gap = cluster[:, None] - cluster[None]
cluster_r2 = np.sum(cluster_gap**2, axis=2)
np.fill_diagonal(cluster_r2, 1e9)
direct = third_atom_sum(cluster_gap, cluster_r2, 1e4).sum() / 6
B = dipole_matrix(cluster)
assert abs(direct / (-np.trace(B @ B @ B) / 18) - 1) < 1e-8

# --- Monte Carlo of the pair-only liquid: independent copies moved together
pos = np.repeat(lattice[None], copies, axis=0)


def sweep(temperature):
    moves = rng.uniform(-0.12, 0.12, (N, copies, 3))
    log_u = np.log(1.0 - rng.random((N, copies)))
    for i in range(N):
        trial = pos[:, i] + moves[i]
        gap = np.stack((pos[:, i], trial))[:, :, None, :] - pos
        gap -= box * np.rint(gap / box)
        r2 = np.einsum('abcd,abcd->abc', gap, gap)
        r2[:, :, i] = 1e9
        energy = np.where(r2 < cut2, pair_energy(r2), 0.0).sum(axis=2)
        accept = log_u[i] < (energy[0] - energy[1]) / temperature
        pos[accept, i] = trial[accept]


for _ in range(60):
    sweep(3.0)
for _ in range(150):
    sweep(kT)

centres = (1.0, 1.5, 2.0)
samples = []
bin_sum = np.zeros((copies, 3))
bin_count = np.zeros((copies, 3))
force2 = laplacian = 0.0
order = []
wave = 2 * np.pi * 3 / box * np.ones(3)
for step in range(1, 301):
    sweep(kT)
    if step % 15:
        continue
    row = []
    for c in range(copies):
        gap = pos[c][:, None] - pos[c][None]
        gap -= box * np.rint(gap / box)
        r2 = np.sum(gap**2, axis=2)
        np.fill_diagonal(r2, 1e9)
        near = r2 < cut2
        w = C9 * third_atom_sum(gap, r2, cut2)
        row.append([0.5 * pair_energy(r2)[near].sum() / N,
                    0.5 * lennard_jones(r2)[near].sum() / N,
                    w.sum() / (6 * N)])
        r = np.sqrt(r2)
        for b, centre in enumerate(centres):
            chosen = np.abs(r - centre) < 0.05
            bin_sum[c, b] += w[chosen].sum()
            bin_count[c, b] += chosen.sum()
        slope = np.where(near, 16.8 / r2**7 - 9.6 / r2**5 - 7.2 / r2**4, 0)
        force2 += np.sum(np.sum(slope[:, :, None] * gap, axis=1)**2)
        laplacian += np.sum(np.where(
            near, 184.8 / r2**7 - 67.2 / r2**5 - 36.0 / r2**4, 0))
        order.append(abs(np.exp(1j * pos[c] @ wave).mean()))
    samples.append(row)

samples = np.array(samples)
config_kT = force2 / laplacian
assert abs(config_kT / kT - 1) < 0.05   # sampling noise and cutoff jump
assert np.mean(order) < 0.3            # the starting crystal has melted


def mean_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


copy_means = samples.mean(axis=0)
E2, E2_err = mean_error(copy_means[:, 0])
LJ, LJ_err = mean_error(copy_means[:, 1])
E3, E3_err = mean_error(copy_means[:, 2])
E2_tail = 2*np.pi*rho * (1.4/(9*cut**9) - 1.2/(5*cut**5) - 1.2/(3*cut**3))
LJ_tail = 2*np.pi*rho * (1/(9*cut**9) - 2/(3*cut**3))


def cut_average(r):
    return third_atom_integral(r, core, cut)


inside = (radial_integral(cut_average, core, 1.4)
          + radial_integral(cut_average, 1.4, 2 * core)
          + radial_integral(cut_average, 2 * core, cut)) / 6
E3_uniform = C9 * rho**2 * uniform_energy_factor
E3_tail = E3_uniform - C9 * rho**2 * inside
second_order = N * samples[:, :, 2].var() / (2 * kT)
E2 += E2_tail
LJ += LJ_tail
E3 += E3_tail

bin_means = bin_sum / bin_count
W_liquid, W_error, W_uniform = [], [], []
for b, centre in enumerate(centres):
    value, error = mean_error(bin_means[:, b])
    whole = uniform_closed(centre, core)
    W_liquid.append(value + rho * C9 * (whole - cut_average(centre)))
    W_error.append(error)
    W_uniform.append(rho * C9 * whole)

eps_shape = E2 / LJ
eps_total = (E2 + E3) / LJ
assert E3 > 5 * E3_err and W_liquid[0] > 5 * W_error[0]
assert second_order < 0.1 * E3
assert 0 < eps_total < eps_shape < 1


def effective_well(factor):
    found = minimize_scalar(
        lambda x: pair_energy(x * x)
        + factor * rho * C9 * uniform_closed(x, core),
        bounds=(0.92, 1.3), method='bounded', options={'xatol': 1e-9})
    return found.x, -found.fun


bare_x, bare_depth = effective_well(0.0)
assert abs(bare_x - 1) < 1e-5 and abs(bare_depth - 1) < 1e-8
energy_x, energy_depth = effective_well(1 / 3)
structure_x, structure_depth = effective_well(1.0)
assert structure_depth < energy_depth < bare_depth

print(f"density = {rho:.2f} rm^-3; kT = {kT:.2f} D")
print(f"polarizability = {alpha:.3f} rm^3; C6 = {C6:.2f} D rm^6")
print(f"C9 = {C9:.4f} D rm^9; core s0 = {core:.4f} rm")
print(f"Drude C6 = {drude_c6:.4f}, C9 = {drude_c9:.4f} (alpha=hbar*omega=1)")
print(f"ATM, equilateral side rm = {C9*atm_squared(1.,1.,1.):.4f} D")
print(f"ATM, line with spacing rm = {C9*atm_squared(1.,1.,4.):.4f} D")
print(f"ring: structure from u+W / true = {ratio_full:.4f}")
print(f"ring: structure from u+W/3 / true = {ratio_third:.4f}")
print(f"ring: mean triple energy, W/3 / direct = {energy_ratio:.4f}")
print(f"C6 reduction, structure = {100*2*np.pi*rho*alpha:.1f} %")
print(f"C6 reduction, energy = {100*2*np.pi*rho*alpha/3:.1f} %")
print(f"uniform well, u+W/3: depth {energy_depth:.4f} D at {energy_x:.4f} rm")
print(f"uniform well, u+W: depth {structure_depth:.4f} D"
      f" at {structure_x:.4f} rm")
print(f"atoms per liquid = {N}; copies = {copies}; half box = {cut:.3f} rm")
print(f"configurational kT = {config_kT:.4f} D")
print(f"crystal order parameter = {np.mean(order):.3f}")
for b, centre in enumerate(centres):
    print(f"W near {centre:.1f} rm: liquid {W_liquid[b]:.4f}"
          f" +- {W_error[b]:.4f} D, uniform {W_uniform[b]:.4f} D")
print(f"liquid, 1-W/3 at contact = {1-W_liquid[0]/3:.4f} D")
print(f"liquid, 1-W at contact = {1-W_liquid[0]:.4f} D")
print(f"pair energy per atom = {E2:.4f} +- {E2_err:.4f} D")
print(f"  of which beyond half box = {E2_tail:.4f} D")
print(f"ATM energy per atom = {E3:.4f} +- {E3_err:.4f} D")
print(f"  of which beyond half box = {E3_tail:.4f} D")
print(f"ATM energy per atom, uniform = {E3_uniform:.4f} D")
print(f"second-order lowering per atom = {second_order:.5f} D")
print(f"ATM / |pair energy| = {100*E3/abs(E2):.2f} %")
print(f"unit-depth LJ energy per atom = {LJ:.4f} +- {LJ_err:.4f} D")
print(f"fitted LJ depth, pair energy only = {eps_shape:.4f} D")
print(f"fitted LJ depth, pair + ATM = {eps_total:.4f} D")
print(f"lowering by LJ shape = {100*(1-eps_shape):.2f} % of D")
print(f"lowering by ATM = {100*(eps_shape-eps_total):.2f} % of D")
print(f"C6 implied by fitted LJ = {2*eps_total:.3f} D rm^6")
print("every check passed")
```

It prints:

```
density = 1.10 rm^-3; kT = 0.70 D
polarizability = 0.030 rm^3; C6 = 1.20 D rm^6
C9 = 0.0270 D rm^9; core s0 = 0.8967 rm
Drude C6 = 0.7500, C9 = 0.5610 (alpha=hbar*omega=1)
ATM, equilateral side rm = 0.0371 D
ATM, line with spacing rm = -0.0067 D
ring: structure from u+W / true = 1.0107
ring: structure from u+W/3 / true = 0.3369
ring: mean triple energy, W/3 / direct = 1.0036
C6 reduction, structure = 20.7 %
C6 reduction, energy = 6.9 %
uniform well, u+W/3: depth 0.9810 D at 1.0006 rm
uniform well, u+W: depth 0.9429 D at 1.0018 rm
atoms per liquid = 108; copies = 12; half box = 2.307 rm
configurational kT = 0.6954 D
crystal order parameter = 0.136
W near 1.0 rm: liquid 0.1234 +- 0.0003 D, uniform 0.0572 D
W near 1.5 rm: liquid 0.0296 +- 0.0000 D, uniform 0.0171 D
W near 2.0 rm: liquid 0.0036 +- 0.0000 D, uniform 0.0039 D
liquid, 1-W/3 at contact = 0.9589 D
liquid, 1-W at contact = 0.8766 D
pair energy per atom = -5.2215 +- 0.0061 D
  of which beyond half box = -0.2501 D
ATM energy per atom = 0.2724 +- 0.0005 D
  of which beyond half box = 0.0174 D
ATM energy per atom, uniform = 0.1242 D
second-order lowering per atom = 0.00109 D
ATM / |pair energy| = 5.22 %
unit-depth LJ energy per atom = -5.7514 +- 0.0055 D
fitted LJ depth, pair energy only = 0.9079 D
fitted LJ depth, pair + ATM = 0.8605 D
lowering by LJ shape = 9.21 % of D
lowering by ATM = 4.74 % of D
C6 implied by fitted LJ = 1.721 D rm^6
every check passed
```
